\section*{Misfit dependence of the fastest stress-driven ripple on an epitaxial film}

\section*{Problem}

A coherent epitaxial film of thickness $H$ has a misfit strain of magnitude $\varepsilon$, equal in both in-plane directions. Deposition has stopped, and the film is annealed at temperature $T$. Atoms move by diffusion along the surface, without exchange with the vapour or the bulk.

Film and substrate are linear, isotropic elastic solids with the same Young modulus $E$ and Poisson ratio $\nu$. The surface energy $\gamma$ is isotropic and independent of strain. The substrate is thick, and there are no dislocations. Wetting forces are neglected at first, and alloy separation throughout. The surface carries a small ripple
\begin{equation}
h(x,t)=a(t)\cos kx,\qquad ak\ll1,\qquad a<H,
\end{equation}
where $h$ is measured upwards from the mean surface $y=0$ and the solid lies below.

\begin{enumerate}
\item Find the change of elastic energy density along the rippled surface.
\item Find the growth rate $s(k)$ defined by $a\propto e^{st}$, and its maximum over $k$.
\item The misfit is halved while all material constants and $T$ are held fixed. By what factor does the maximum rate fall? What happens at the wavelength that grew fastest before?
\item Repeat the comparison for evaporation--condensation kinetics.
\item Evaluate the surface-diffusion result for a 3.5 nm Si$_{0.5}$Ge$_{0.5}$ film at 820 K, with misfits of 2\% and 1\%, and estimate how far neglected effects move the factor.
\end{enumerate}

\section*{Solution}

\subsection*{1. Elastic energy at the surface}

In the flat film the two in-plane stresses are equal and the normal stress vanishes. Hooke's law gives $\varepsilon=(\sigma_0-\nu\sigma_0)/E$, so
\begin{equation}
\sigma_0=\frac{E\varepsilon}{1-\nu}.
\end{equation}
The stress is taken as tensile; the final energy contains $\sigma_0^2$, so compression gives the same result. The thick substrate is unstressed.

The rippled surface has a normal proportional to $(-h',1)$, where $h'=\partial h/\partial x$. Let $\delta\sigma_{ij}$ be the stress added by the ripple. Zero traction requires
\begin{align}
-h'(\sigma_0+\delta\sigma_{xx})+\delta\sigma_{xy}&=0,\\
-h'\delta\sigma_{xy}+\delta\sigma_{yy}&=0.
\end{align}
Products of $h'$ and $\delta\sigma_{ij}$ are of second order. To first order the conditions can be imposed at $y=0$:
\begin{equation}
\delta\sigma_{xy}=\sigma_0h',\qquad \delta\sigma_{yy}=0.
\label{eq:bc}
\end{equation}

The ripple does not vary along $z$, so the added deformation is plane strain. Write its stresses through an Airy function $\phi$:
\begin{equation}
\delta\sigma_{xx}=\phi_{yy},\qquad
\delta\sigma_{yy}=\phi_{xx},\qquad
\delta\sigma_{xy}=-\phi_{xy}.
\end{equation}
These satisfy force balance identically, and compatibility requires $\nabla^4\phi=0$. For $\phi=f(y)\cos kx$ this becomes $(d^2/dy^2-k^2)^2f=0$. The solution that decays into the solid is $f=(A+By)e^{ky}$.

At $y=0$, $\delta\sigma_{yy}=-k^2A\cos kx=0$, so $A=0$. Then $f'=B(1+ky)e^{ky}$, and the shear condition reads
\begin{equation}
\delta\sigma_{xy}=kf'(0)\sin kx=kB\sin kx=-\sigma_0ak\sin kx ,
\end{equation}
which gives $B=-a\sigma_0$. Since $f''=B(2k+k^2y)e^{ky}$,
\begin{equation}
\delta\sigma_{xx}\big|_{y=0}=2kB\cos kx=-2\sigma_0kh .
\end{equation}
The stress is relieved at crests and concentrated in valleys.

The film thickness has dropped out. The flat-film stress exerts no traction on the horizontal interface, and the added field crosses that interface unchanged because the moduli are equal.

The energy density changes to first order by $\delta W=\sigma_0(\delta\varepsilon_{xx}+\delta\varepsilon_{zz})$, because the other stresses vanish in the flat film. Plane strain sets $\delta\varepsilon_{zz}=0$, and hence $\delta\sigma_{zz}=\nu\,\delta\sigma_{xx}$ at the surface. Therefore
\begin{equation}
\delta\varepsilon_{xx}=\frac{\delta\sigma_{xx}-\nu\,\delta\sigma_{zz}}{E}
=\frac{1-\nu^2}{E}\,\delta\sigma_{xx}.
\end{equation}
Combining these results,
\begin{equation}
\delta W=-\frac{2(1-\nu^2)\sigma_0^2}{E}\,kh\equiv-Skh .
\end{equation}
Inserting $\sigma_0$ and using $1-\nu^2=(1-\nu)(1+\nu)$ gives
\begin{equation}
S=\frac{2E(1+\nu)}{1-\nu}\,\varepsilon^2 .
\label{eq:S}
\end{equation}

\subsection*{2. Growth rate and its maximum}

The surface energy per unit length along $z$ is $\gamma\int\sqrt{1+h'^2}\,dx$. To second order its ripple part is $(\gamma/2)\int h'^2dx$, whose variation with $h$ is $-\gamma h''$. Added material also carries the local elastic energy density $W$. Relaxation of the surrounding solid costs no further energy at first order in the added volume, because the solid was already in elastic equilibrium. The chemical potential per unit volume is thus
\begin{equation}
\mu=W-\gamma h''=\mu_0+(\gamma k^2-Sk)h .
\end{equation}

The potential per atom is $\Omega\mu$, where $\Omega$ is the atomic volume. Let $c$ be the areal density of all surface atoms and $D$ the corresponding mass-transfer diffusivity. The drift velocity is $-(D/k_BT)\,\partial(\Omega\mu)/\partial x$, so the atomic flux is
\begin{equation}
J=-\frac{Dc\Omega}{k_BT}\frac{\partial\mu}{\partial x}.
\end{equation}
Conservation of volume gives
\begin{equation}
\frac{\partial h}{\partial t}=-\Omega\frac{\partial J}{\partial x}
=M\frac{\partial^2\mu}{\partial x^2},\qquad
M=\frac{Dc\Omega^2}{k_BT}.
\end{equation}
Two derivatives of the cosine supply $-k^2$, hence
\begin{equation}
s(k)=M\left(Sk^3-\gamma k^4\right).
\label{eq:rate}
\end{equation}
Ripples grow for $0<k<k_c=S/\gamma$. Shorter waves decay because they cost too much surface energy. Very long waves grow slowly because the stress change for a given height is small, which supplies one factor of $k$, and because atoms must travel far, which supplies two more.

Setting the derivative to zero,
\begin{equation}
\frac{ds}{dk}=Mk^2(3S-4\gamma k)=0
\quad\Longrightarrow\quad
k_m=\frac{3S}{4\gamma}.
\end{equation}
The derivative changes from positive to negative there, so this is the maximum. Since $S-\gamma k_m=S/4$,
\begin{equation}
s_{\max}=Mk_m^3\,\frac S4
=M\,\frac{27S^3}{64\gamma^3}\,\frac S4
=\frac{27}{256}\,\frac{MS^4}{\gamma^3}.
\label{eq:max}
\end{equation}
The equal biaxial stress and isotropic constants give the same rate for every in-plane ripple direction.

\subsection*{3. Halving the misfit}

Equation~\eqref{eq:S} gives $S\propto\varepsilon^2$. With $M$, $\gamma$, $E$ and $\nu$ fixed, equation~\eqref{eq:max} gives $s_{\max}\propto\varepsilon^8$. Therefore
\begin{equation}
\frac{s_{\max}(\varepsilon)}{s_{\max}(\varepsilon/2)}=2^8=256 .
\end{equation}
One factor of $S$ comes from the elastic drive. The other three come from $k_m^3$, because a weaker drive selects a longer wave. Two of these powers of $k_m$ express slower diffusion over the longer distance; the third expresses the smaller potential difference per unit height, $Sk_m-\gamma k_m^2=k_mS/4$. The number 256 in the prefactor of equation~\eqref{eq:max} cancels from this ratio.

The two maxima occur at different wavelengths. Halving $\varepsilon$ divides $k_m$ by four and makes the fastest wavelength four times longer. At the former fastest wavenumber, $\gamma k_m=3S/4$, while the new drive is $S/4$. The new rate there is
\begin{equation}
Mk_m^3\left(\frac S4-\frac{3S}{4}\right)
=-\frac{Mk_m^3S}{2}=-2s_{\max}(\varepsilon).
\end{equation}
That ripple now decays, twice as fast as it formerly grew.

\subsection*{4. Evaporation--condensation}

Suppose instead that the surface exchanges atoms with a vapour in equilibrium with the flat strained film. The normal velocity is then proportional to the local potential difference, $\partial h/\partial t=-M_e(\mu-\mu_0)$, with a fixed coefficient $M_e$. It follows that
\begin{equation}
s_e(k)=M_e(Sk-\gamma k^2).
\end{equation}
The condition $S-2\gamma k=0$ gives $k=S/(2\gamma)$ and
\begin{equation}
s_{e,\max}=M_e\left(\frac{S^2}{2\gamma}-\frac{S^2}{4\gamma}\right)
=\frac{M_eS^2}{4\gamma}\propto\varepsilon^4 .
\end{equation}
Halving the misfit now reduces the maximum rate by 16. The factor 256 thus belongs to surface diffusion.

\subsection*{5. A silicon--germanium film}

A Si$_{0.5}$Ge$_{0.5}$ film has a misfit of roughly 2\% on Si and roughly 1\% on a relaxed Si$_{0.75}$Ge$_{0.25}$ buffer. Changing the substrate keeps the film composition fixed; halving the misfit by removing germanium from the film would also change its constants. Rough, round parameters are $E=120$ GPa, $\nu=0.27$, $\gamma=1.2$ J/m$^2$, $c=7$ nm$^{-2}$ and $\Omega=0.021$ nm$^3$. The diffusivity has an assumed prefactor of $10^{-3}$ cm$^2$/s and a barrier of 1.2 eV. At 820 K, $k_BT=0.07066$ eV and $D=4214$ nm$^2$/s.

With $1\ \mathrm{J/m^2}=1\ \mathrm{aJ/nm^2}$ and $1\ \mathrm{eV}=0.1602\ \mathrm{aJ}$,
\begin{equation}
M\gamma=\frac{4214\times7\times0.021^2\times1.2}{0.07066\times0.1602}
=1379\ \mathrm{nm^4/s}.
\end{equation}
For the 2\% film,
\begin{equation}
S=2\times120\times\frac{1.27}{0.73}\times0.02^2=0.167\ \mathrm{GPa}.
\end{equation}
Since 1 GPa equals 1 J/m$^2$ per nm, $k_c=0.167/1.2=0.139$ nm$^{-1}$. The fastest wavelength is $2\pi/(0.75k_c)=60$ nm, and
\begin{equation}
s_{\max}=\frac{27}{256}\times1379\times(0.1392)^4
=0.0546\ \mathrm{s^{-1}}.
\end{equation}
The amplitude grows by a factor $e$ in 18 s. For the 1\% film, $S=0.0418$ GPa, the fastest wavelength is 241 nm and the maximum rate is $2.13\times10^{-4}$ s$^{-1}$. Its $e$-folding time is 4690 s, or 78 minutes.

These maxima were tested by solving the traction-free problem numerically on a wavy surface of slope amplitude $2\times10^{-4}$, applying the full curvature and diffusion operators, and searching over $k$. The rates were 0.05457 and 0.0002132 s$^{-1}$, equal to the formula at the printed precision, with ratio 256.

The factor compares rates, not amplitudes after a common time. The 2\% film leaves the linear regime after a few $e$-foldings, long before the 1\% film has completed one.

\subsubsection*{Wetting and dislocations}

A thin film can be held flat by an interaction with its substrate. Model this by an extra energy per area $\Delta\gamma\,e^{-H/\delta}$, with assumed $\Delta\gamma=0.2$ J/m$^2$ and $\delta=0.3$ nm. Its derivative with respect to thickness adds $-(\Delta\gamma/\delta)e^{-(H+h)/\delta}$ to $\mu$. For $a\ll\delta$ the first-order part is $wh$, where
\begin{equation}
w=\frac{\Delta\gamma}{\delta^2}e^{-H/\delta},\qquad
s=M\left(Sk^3-\gamma k^4-wk^2\right).
\end{equation}
The small change of $\gamma$ itself is neglected. Growth requires $Sk-\gamma k^2>w$ for some $k$. The left side has maximum $S^2/(4\gamma)$, so instability requires
\begin{equation}
H>\delta\ln\frac{4\gamma\,\Delta\gamma}{\delta^2S^2}.
\end{equation}
The thresholds are 1.8 nm at 2\% and 2.6 nm at 1\%. Between them the 2\% film is unstable and the 1\% film is stable, so no finite ratio of growth rates exists. At 3.5 nm both are unstable, and maximizing the modified rate gives a ratio of 274. The weaker-drive film is slowed more, since the relative importance of wetting is $4\gamma w/S^2\propto\varepsilon^{-4}$ at fixed $H$.

Above a critical thickness misfit dislocations lower the energy, although a film can stay coherent beyond it if they form slowly. An estimate balances the elastic work released by one $60^\circ$ dislocation against its line energy:
\begin{equation}
\sigma_0\frac b2H=
\frac{Gb^2}{4\pi}\,\frac{1-\nu\cos^2 60^\circ}{1-\nu}
\ln\frac{eH}{b},\qquad G=\frac{E}{2(1+\nu)} .
\end{equation}
Here $b=0.39$ nm is the Burgers vector, $b/2$ its in-plane component that relieves misfit, and $b/e$ an assumed core cut-off. The solutions are about 3.7 nm at 2\% and 9.6 nm at 1\%. The 3.5 nm film lies below both, but its margin at 2\% is smaller than the uncertainty of such a cut-off estimate.

\subsubsection*{Constants that do not stay constant}

With the values assumed here and misfits in the exact ratio 2:1, the largest shift at 3.5 nm comes from a diffusion barrier that depends on strain. An assumed change of 5 eV per unit strain gives a difference of 0.05 eV between the films. The mobility then differs by $\exp(0.05/0.07066)\approx2.0$. The ratio becomes about 520 if strain lowers the barrier and about 130 if it raises it.

A substrate 10\% stiffer than the film in both cases changes the ratio to 300, from a layered elastic calculation at $H=3.5$ nm. The added field extends to a depth of order $1/k$, so the longer ripple of the 1\% film samples more of the stiff substrate; this is the likely reason for the increase. For the two substrates named above the shift due to stiffness alone is smaller and has the opposite sign: with the misfits held at exactly 2\% and 1\%, cubic elastic constants interpolated linearly between Si and Ge give a ratio of about 249, for ripples along either $[100]$ or $[110]$. The alloy buffer under the 1\% film is softer than silicon, which offsets the effect of the longer ripple. The misfits themselves matter more, because the ratio goes as $(\varepsilon_1/\varepsilon_2)^8$. The lattice constant of Si$_{1-x}$Ge$_x$ is not linear in $x$. With the empirical fit $5.431+0.1992x+0.02733x^2$ \AA\ the two misfits are 1.92\% and 0.99\%. Their ratio is 1.94, and the factor falls from 256 to about 200, or about 190 with the stiffness differences included. A buffer that is only 95\% or 90\% relaxed lowers the 200 further, to about 140 or 100. Temperature matters as well: a 10 K rise increases $M$ by 21\%. If the 1\% film alone were 10 K hotter, the ratio of 256 would fall to about 211. Both figures follow from the assumed 1.2 eV barrier; a barrier of 2.3 eV would give 46\% and about 175.

The absolute times are much less certain than the ratio. A common error of 0.1 eV in the barrier changes both rates by $\exp(0.1/0.07066)\approx4$ and leaves their ratio unchanged. The isotropic elastic constants are a further simplification. With cubic constants $C_{11}=147$, $C_{12}=56$ and $C_{44}=73$ GPa, and the same $M$ and $\gamma$, the maximum rate at 2\% is about 0.028 s$^{-1}$ for ripples varying along $[100]$ and 0.018 s$^{-1}$ along $[110]$, instead of 0.055 s$^{-1}$ in every direction. For each direction $S$ is still proportional to $\varepsilon^2$, so with film and substrate equally stiff the ratio stays 256.

Real SiGe surfaces also have anisotropic surface energy. If the flat orientation is a facet with a cusp in $\gamma$, the quadratic surface-energy expansion fails and equation~\eqref{eq:rate} does not apply. Separation of Si and Ge along the ripple would add another driving term. Neither effect is sized here, so 256 is the result for the stated model, not a prediction for every SiGe anneal. The remaining numerical values are in the output below.

\section*{Table of computed values}
\begin{verbatim}
Young modulus: 120 GPa
Poisson ratio: 0.27
surface energy: 1.2 J/m^2
temperature: 820 K
diffusion prefactor: 0.001 cm^2/s
diffusion barrier: 1.2 eV
surface atom density: 7 1/nm^2
atomic volume: 0.021 nm^3
film thickness: 3.5 nm
thermal energy kT: 0.07066 eV
surface diffusivity: 4214 nm^2/s
M times gamma: 1379 nm^4/s
[2%] film stress: 3.288 GPa
[2%] S: 0.167 GPa
[2%] cutoff wavenumber: 0.1392 1/nm
[2%] cutoff wavelength: 45.14 nm
[2%] fastest wavenumber: 0.1044 1/nm
[2%] fastest wavelength: 60.19 nm
[2%] max rate, wavy-surface solution: 0.05457 1/s
[2%] max rate, formula: 0.05457 1/s
[2%] e-folding time: 18.33 s
[2%] wetting threshold thickness: 1.78 nm
[2%] dislocation critical thickness: 3.7 nm
[1%] film stress: 1.644 GPa
[1%] S: 0.04175 GPa
[1%] cutoff wavenumber: 0.03479 1/nm
[1%] cutoff wavelength: 180.6 nm
[1%] fastest wavenumber: 0.0261 1/nm
[1%] fastest wavelength: 240.8 nm
[1%] max rate, wavy-surface solution: 0.0002132 1/s
[1%] max rate, formula: 0.0002132 1/s
[1%] e-folding time: 4691 s
[1%] wetting threshold thickness: 2.62 nm
[1%] dislocation critical thickness: 9.57 nm
ratio of maximum rates: 256
ratio of fastest wavelengths: 4
1% rate at fastest 2% wavelength: -0.1091 1/s
ratio, evaporation-condensation: 16
assumed wetting energy: 0.2 J/m^2
assumed wetting range: 0.3 nm
ratio with wetting: 274
assumed barrier change per unit strain: 5 eV
barrier difference between films: 0.05 eV
ratio if strain lowers barrier: 519
ratio if strain raises barrier: 126
substrate/film stiffness: 1.1
ratio with stiffness mismatch: 300
assumed temperature difference: 10 K
rate factor for that difference: 1.21
assumed Burgers vector: 0.39 nm
\end{verbatim}
